# The nucleation theorem for crystallization: derivation, conditions and use: a numerical check

```python
# Nucleation theorem: for cluster work W(n) = -n*drive + surface(n), with the
# surface work independent of the driving force, the barrier W* = max_n W obeys
#     d(W*)/d(drive) = -n*,   n* = size at the maximum.
# drive: chemical potential of melt minus crystal, eV per atom
# surface(n): all work beyond the bulk gain, eV;  n: atoms in the cluster
# Energies in eV, lengths in nm, temperatures in K.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

kB = constants.k / constants.e
GPA = 1e-18 / constants.e            # one GPa in eV/nm^3

# Rough, round model inputs
T, T_melt, heat = 700.0, 900.0, 0.11
volume, sigma = 0.03, 0.375
tolman, misfit = 0.1, 0.02
bulk_GPa, shear_GPa = 25.0, 12.0
E_attach = 1.0
entropy = heat / T_melt
drive0 = entropy * (T_melt - T)
kT = kB * T
r_atom = (3 * volume / (4 * np.pi)) ** (1 / 3)


def sphere(n, tension=sigma):
    return tension * 4 * np.pi * (r_atom * n ** (1 / 3)) ** 2


def curved(n):
    r = r_atom * n ** (1 / 3)
    return 4 * np.pi * sigma * r**2 * (1 - 2 * tolman / r)


def barrier(surface, drive):
    """Numerical maximum of the cluster work: (critical size, barrier)."""
    res = minimize_scalar(lambda n: n * drive - surface(n), bounds=(5, 3000),
                          method="bounded",
                          options={"xatol": 1e-7, "maxiter": 1000})
    assert res.success and 6 < res.x < 2900
    return res.x, -res.fun


# Elastic energy of a misfitting sphere, by minimizing inclusion + matrix energy
K, G = bulk_GPa * GPA, shear_GPa * GPA


def elastic_density(s):
    matrix = 3 * quad(lambda x: G * ((2 * s / x**3)**2 + 2 * (s / x**3)**2)
                      * x**2, 1, np.inf)[0]
    return 0.5 * K * (3 * (misfit - s))**2 + matrix


elastic_min = minimize_scalar(elastic_density, bounds=(0, misfit),
                              method="bounded", options={"xatol": 1e-10}).fun
elastic_formula = 18 * G * K * misfit**2 / (3 * K + 4 * G)
assert abs(elastic_min / elastic_formula - 1) < 1e-6
e_strain = elastic_min * volume


def strained(n):
    return sphere(n) + n * e_strain


# Theorem and shift of the critical size, for three different surface works
step = 1e-4
results = {}
for name, surf in (("sphere", sphere), ("curved", curved),
                   ("strained", strained)):
    n_c, w_c = barrier(surf, drive0)
    n_hi, w_hi = barrier(surf, drive0 + step)
    n_lo, w_lo = barrier(surf, drive0 - step)
    slope = (w_hi - w_lo) / (2 * step)
    assert abs(-slope / n_c - 1) < 5e-4      # finite-difference error
    d = 0.5
    second = (surf(n_c + d) - 2 * surf(n_c) + surf(n_c - d)) / d**2
    n_slope = (n_hi - n_lo) / (2 * step)
    assert second < 0 and abs(n_slope * second - 1) < 2e-3
    results[name] = (n_c, w_c, slope, n_slope)
n_star, w_star, slope_star, n_slope_star = results["sphere"]

# Capillary closed forms against the numerical maximum
a_surf = sigma * (36 * np.pi * volume**2) ** (1 / 3)
assert abs((2 * a_surf / (3 * drive0))**3 / n_star - 1) < 1e-5
assert abs(n_star * drive0 / 2 / w_star - 1) < 1e-5

# Secant over a finite change of driving force
d_lo, d_hi = 0.95 * drive0, 1.05 * drive0
n_a, w_a = barrier(sphere, d_lo)
n_b, w_b = barrier(sphere, d_hi)
secant = (w_a - w_b) / (d_hi - d_lo)
assert n_b < secant < n_a
area = quad(lambda x: barrier(sphere, x)[0], d_lo, d_hi)[0]
assert abs(area / (w_a - w_b) - 1) < 1e-5

# Integer sizes: grow a cubic-lattice cluster and count its broken bonds
bond_work, n_max = 0.03, 500
centre = (0.11, 0.17, 0.23)
moves = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]
occupied, frontier, broken, count = set(), {(0, 0, 0): 0}, [], 0
for _ in range(n_max):
    site = max(frontier, key=lambda p: (
        frontier[p], -sum((x - c)**2 for x, c in zip(p, centre))))
    count += 6 - 2 * frontier.pop(site)
    occupied.add(site)
    broken.append(count)
    for m in moves:
        q = (site[0] + m[0], site[1] + m[1], site[2] + m[2])
        if q not in occupied:
            frontier[q] = frontier.get(q, 0) + 1
sizes = np.arange(1, n_max + 1)
lattice_surface = bond_work * np.array(broken)


def lattice_barrier(drive):
    w = lattice_surface - sizes * drive
    i = int(np.argmax(w))
    return int(sizes[i]), float(w[i])


grid = np.linspace(0.02210037, 0.02910037, 7002)
scan = [lattice_barrier(x) for x in grid]
n_scan = np.array([s[0] for s in scan])
w_scan = np.array([s[1] for s in scan])
assert n_scan.max() < n_max - 50 and np.all(np.diff(n_scan) <= 0)
lattice_area = np.sum((n_scan[1:] + n_scan[:-1]) / 2 * np.diff(grid))
assert abs(lattice_area / (w_scan[0] - w_scan[-1]) - 1) < 1e-3
switches = np.flatnonzero(np.diff(n_scan))
assert len(switches) > 0
j = switches[np.argmin(abs(grid[switches] - drive0))]
n1, n2 = n_scan[j], n_scan[j + 1]
d_switch = float((lattice_surface[n1 - 1] - lattice_surface[n2 - 1]) / (n1 - n2))
h = 1e-5
n_left, w_left = lattice_barrier(d_switch - h)
n_right, w_right = lattice_barrier(d_switch + h)
w_mid = lattice_barrier(d_switch)[1]
assert n_left > n_right
assert abs((w_left - w_mid) / h - n_left) < 1e-5
assert abs((w_mid - w_right) / h - n_right) < 1e-5

# Stationary nucleation rate from the balance equations of the cluster chain
chain = np.arange(1, 601, dtype=float)
attach = chain ** (2 / 3)


def chain_rate(drive):
    w = sphere(chain) - chain * drive
    detach = np.zeros_like(chain)
    detach[1:] = attach[:-1] * np.exp((w[1:] - w[:-1]) / kT)
    band = np.zeros((3, len(chain) - 1))
    band[0, 1:] = detach[2:]
    band[1] = -(attach[1:] + detach[1:])
    band[2, :-1] = attach[1:-1]
    rhs = np.zeros(len(chain) - 1)
    rhs[0] = -attach[0] * np.exp(-w[0] / kT)
    population = solve_banded((1, 1), band, rhs)
    return attach[-1] * population[-1]


weight = np.exp((sphere(chain) - chain * drive0) / kT) / attach
assert abs(chain_rate(drive0) * weight.sum() - 1) < 1e-6
n_mean = np.sum(chain * weight) / weight.sum()
n_rate = kT * np.log(chain_rate(drive0 + h) / chain_rate(drive0 - h)) / (2 * h)
assert abs(n_rate / n_mean - 1) < 1e-4
assert abs(n_rate / n_star - 1) < 0.05       # finite width of the barrier top


# Temperature sweeps: the premise or the prefactor now changes with the drive
def path(temp, tension):
    return barrier(lambda n: sphere(n, tension), entropy * (T_melt - temp))[1]


dT = 0.5
d_span = -2 * dT * entropy
n_sweep = -(path(T + dT, sigma * (T + dT) / T)
            - path(T - dT, sigma * (T - dT) / T)) / d_span
n_sweep_formula = n_star * (1 + 1.5 * drive0 / (T * entropy))
assert abs(n_sweep / n_sweep_formula - 1) < 1e-3


def log_rate(temp):
    return -(E_attach + path(temp, sigma)) / (kB * temp)


n_rate_sweep = kT * (log_rate(T + dT) - log_rate(T - dT)) / d_span
n_rate_formula = n_star - (E_attach + w_star) / (T * entropy)
assert abs(n_rate_sweep / n_rate_formula - 1) < 1e-3

# Heat-capacity difference of one Boltzmann constant per atom
drive_cp = quad(lambda t: entropy - kB * np.log(T_melt / t), T, T_melt)[0]
cp_loss = kB * ((T_melt - T) - T * np.log(T_melt / T))
assert abs(drive0 - drive_cp - cp_loss) < 1e-10
n_cp, w_cp = barrier(sphere, drive_cp)


def show(label, value, unit, fmt):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", T, "K", ".0f")
show("melting temperature", T_melt, "K", ".0f")
show("heat of fusion per atom", heat, "eV", ".3f")
show("atomic volume", volume, "nm^3", ".3f")
show("surface tension", sigma, "eV/nm^2", ".3f")
show("fusion entropy per atom", entropy, "eV/K", ".4e")
show("thermal energy kT", kT, "eV", ".5f")
show("driving force", drive0, "eV/atom", ".5f")
show("surface coefficient a", a_surf, "eV", ".4f")
show("critical size n*", n_star, "atoms", ".2f")
show("critical radius", r_atom * n_star ** (1 / 3), "nm", ".3f")
show("barrier W*", w_star, "eV", ".4f")
show("barrier W* over kT", w_star / kT, "", ".2f")
show("numerical slope dW*/d(drive)", slope_star, "atoms", ".2f")
show("slope dn*/d(drive)", n_slope_star, "atoms/eV", ".0f")
show("drive minus 5 percent", d_lo, "eV/atom", ".5f")
show("  barrier there", w_a, "eV", ".4f")
show("  critical size there", n_a, "atoms", ".2f")
show("drive plus 5 percent", d_hi, "eV/atom", ".5f")
show("  barrier there", w_b, "eV", ".4f")
show("  critical size there", n_b, "atoms", ".2f")
show("size from secant of barriers", secant, "atoms", ".2f")
show("lattice: work per broken bond", bond_work, "eV", ".3f")
show("lattice: drive at switch", d_switch, "eV/atom", ".5f")
show("lattice: size just below switch", n_left, "atoms", "d")
show("lattice: size just above switch", n_right, "atoms", "d")
show("size from fixed-T rate slope", n_rate, "atoms", ".2f")
show("weighted mean size in chain", n_mean, "atoms", ".2f")
show("curvature length", tolman, "nm", ".2f")
show("  n* with curvature", results["curved"][0], "atoms", ".2f")
show("  W* with curvature", results["curved"][1], "eV", ".4f")
show("  slope dW*/d(drive) with curvature", results["curved"][2], "atoms", ".2f")
show("linear misfit", 100 * misfit, "percent", ".1f")
show("bulk modulus", bulk_GPa, "GPa", ".0f")
show("shear modulus", shear_GPa, "GPa", ".0f")
show("  elastic energy per atom", e_strain, "eV", ".5f")
show("  n* with unrelaxed strain", results["strained"][0], "atoms", ".2f")
show("  W* with unrelaxed strain", results["strained"][1], "eV", ".4f")
show("  slope dW*/d(drive) with strain", results["strained"][2], "atoms", ".2f")
show("drive with heat-capacity term", drive_cp, "eV/atom", ".5f")
show("  n* with heat-capacity term", n_cp, "atoms", ".2f")
show("  W* with heat-capacity term", w_cp, "eV", ".4f")
show("T sweep, tension ~ T: apparent size", n_sweep, "atoms", ".2f")
show("attachment activation energy", E_attach, "eV", ".2f")
show("T sweep of rate: apparent size", n_rate_sweep, "atoms", ".2f")
print("success")
```

Running it gives:

```
temperature: 700 K
melting temperature: 900 K
heat of fusion per atom: 0.110 eV
atomic volume: 0.030 nm^3
surface tension: 0.375 eV/nm^2
fusion entropy per atom: 1.2222e-04 eV/K
thermal energy kT: 0.06032 eV
driving force: 0.02444 eV/atom
surface coefficient a: 0.1751 eV
critical size n*: 108.89 atoms
critical radius: 0.920 nm
barrier W*: 1.3308 eV
barrier W* over kT: 22.06
numerical slope dW*/d(drive): -108.89 atoms
slope dn*/d(drive): -13364 atoms/eV
drive minus 5 percent: 0.02322 eV/atom
  barrier there: 1.4746 eV
  critical size there: 127.00 atoms
drive plus 5 percent: 0.02567 eV/atom
  barrier there: 1.2071 eV
  critical size there: 94.06 atoms
size from secant of barriers: 109.43 atoms
lattice: work per broken bond: 0.030 eV
lattice: drive at switch: 0.02400 eV/atom
lattice: size just below switch: 157 atoms
lattice: size just above switch: 107 atoms
size from fixed-T rate slope: 108.85 atoms
weighted mean size in chain: 108.85 atoms
curvature length: 0.10 nm
  n* with curvature: 73.19 atoms
  W* with curvature: 0.5146 eV
  slope dW*/d(drive) with curvature: -73.19 atoms
linear misfit: 2.0 percent
bulk modulus: 25 GPa
shear modulus: 12 GPa
  elastic energy per atom: 0.00329 eV
  n* with unrelaxed strain: 167.96 atoms
  W* with unrelaxed strain: 1.7767 eV
  slope dW*/d(drive) with strain: -167.97 atoms
drive with heat-capacity term: 0.02237 eV/atom
  n* with heat-capacity term: 142.09 atoms
  W* with heat-capacity term: 1.5892 eV
T sweep, tension ~ T: apparent size: 155.55 atoms
attachment activation energy: 1.00 eV
T sweep of rate: apparent size: 81.64 atoms
success
```
